# Why the RLDA Misjudges the Relativistic Exchange Correction of 1s² Ions: test program

```python
# Relativistic LDA exchange versus exact exchange for a 1s^2 ion (hartree units,
# point nucleus). P,Q: radial large/small components; n=2(P^2+Q^2)/(4 pi r^2).
# Tested: exact longitudinal xL=-F0, exact transverse xT=(8/3)M1,
# M1=int int PQ PQ r</r>^2; hydrogenic closed forms, gamma=sqrt(1-(Z/c)^2);
# gas factors PhiL, PhiT of beta=kF/c; order 1/c^2 in units pi n^2/c^2:
# gas L 1/4, spin 1/2, convection 3/4; ion: explicit L 0, T 1/2 (ratio 5/2).
# dL = longitudinal exchange on Dirac density minus nonrelativistic exchange on
# the Schroedinger density. FW = Foldy-Wouthuysen orbital (1+p^2/8c^2) psi_large.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial
from scipy.constants import fine_structure, physical_constants
from scipy.interpolate import CubicSpline
from scipy.special import eval_genlaguerre, lpmv, gamma as Gam
from scipy.linalg import eigh
from pyscf.dft import libxc

pi = np.pi
C = 1/fine_structure
EV = physical_constants['Hartree energy in eV'][0]
CX = 0.75*(3/pi)**(1/3)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
O2 = np.zeros((2, 2))
alph = np.array([np.block([[O2, s], [s, O2]]) for s in sig])
print(f"c = {C:.6f} a.u., hartree = {EV:.6f} eV")

# ---- gas factors: closed form, with a series at small beta against cancellation
b = sp.symbols('b')
eta_s = sum(sp.binomial(sp.Rational(1, 2), k)*b**(2*k) for k in range(10))
ash_s = sum(sp.binomial(sp.Rational(-1, 2), k)*b**(2*k+1)/(2*k+1) for k in range(10))
lne_s = sum(sp.Rational((-1)**(k+1), 2*k)*b**(2*k) for k in range(1, 10))
W_s = 1/(3*b**2) + 2*eta_s*ash_s/(3*b) - 2*(1+b**2)**2*lne_s/(3*b**4)
S_s = (eta_s/b - ash_s/b**2)**2
serL = sp.expand(-sp.Rational(1, 6) + W_s - S_s/2)
serT = sp.expand(sp.Rational(1, 6) - W_s - S_s)
cL = [serL.coeff(b, 2*k) for k in range(-1, 6)]
cT = [serT.coeff(b, 2*k) for k in range(-1, 6)]
assert cL[:3] == [0, 0, sp.Rational(-1, 9)] and cT[:3] == [0, 0, sp.Rational(-5, 9)]
print(f"series: PhiL-1 = {cL[2]} b^2 + {cL[3]} b^4; PhiT = {cT[2]} b^2 + {cT[3]} b^4")

def phi(beta):
    """returns PhiL-1 and PhiT"""
    beta = np.asarray(beta, float)
    x = np.maximum(beta, 0.05)
    y = np.minimum(beta, 0.05)
    eta, A = np.sqrt(1+x*x), np.arcsinh(x)
    W = 1/(3*x*x) + 2*eta*A/(3*x) - eta**4*np.log1p(x*x)/(3*x**4)
    S = (eta/x - A/x**2)**2
    sL = sum(float(cL[k+1])*y**(2*k) for k in range(1, 6))
    sT = sum(float(cT[k+1])*y**(2*k) for k in range(1, 6))
    return np.where(beta < 0.05, sL, -1/6+W-S/2), np.where(beta < 0.05, sT, 1/6-W-S)

assert np.allclose(phi(0.05-1e-13), phi(0.05), rtol=0, atol=1e-11)

# ---- gas from the definition: explicit spinors, momenta in units of mc
def spinor(kx, kz):
    E = np.sqrt(1+kx*kx+kz*kz)
    low = (kx[:, None, None]*sig[0] + kz[:, None, None]*sig[2])/(E+1)[:, None, None]
    up = np.broadcast_to(np.eye(2), low.shape)
    return np.concatenate([up, low], 1)*np.sqrt((E+1)/(2*E))[:, None, None], E

def gas(beta, m=24):
    t, w = np.polynomial.legendre.leggauss(m)
    t, w = (t+1)/2, w/2
    t1, t2, t3 = (a.ravel() for a in np.meshgrid(t, t, t, indexing='ij'))
    wt = np.einsum('i,j,k->ijk', w, w, w).ravel()
    q = 2*beta*t1
    kz = (beta-q/2)*t2
    smax = beta**2-(kz+q/2)**2
    kp = np.sqrt(smax*t3)
    wt = wt*4*pi*2*beta*2*(beta-q/2)*pi*smax      # d3q/q^2 times d3K over the lens
    (u1, E1), (u2, E2) = spinor(kp, kz+q/2), spinor(kp, kz-q/2)
    rho = np.einsum('nas,nat->nst', u1.conj(), u2)
    j = np.einsum('nas,niat->nist', u1.conj(), np.einsum('iab,nbt->niat', alph, u2))
    R, J = (abs(rho)**2).sum((1, 2)), (abs(j)**2).sum((2, 3))
    conv = abs(np.einsum('niss->ni', j))**2/2     # spin-scalar part of the current
    ret = 1/(1-(2*kz/(E1+E2))**2)                 # q^2/(q^2-omega^2)
    av = lambda f: (wt*f).sum()/(2*wt.sum())
    return dict(enr=-0.5*4*pi*2*wt.sum()/(2*pi)**6, L=av(R)-1,
                T=-av((J[:, 0]+J[:, 1])*ret), feyn=av((R-J.sum(1))*ret),
                gaunt=-av(J.sum(1)), conv=-av((conv[:, 0]+conv[:, 1])*ret))

for beta in (0.1, 1.0, 3.0):
    g, (fL, fT) = gas(beta), phi(beta)
    assert abs(g['enr']/(-CX*(beta**3/(3*pi**2))**(4/3))-1) < 1e-12
    assert abs(g['L']-fL) < 1e-8 and abs(g['T']-fT) < 1e-8
    assert abs(g['feyn']-(1+g['L']+g['T'])) < 1e-10
    dens = np.array([(beta*C)**3/(3*pi**2)])
    exc = libxc.eval_xc('LDA_X_REL', dens, spin=0, deriv=1)[0][0]
    assert abs(exc/(-CX*dens[0]**(1/3))-(1+fL+fT)) < 1e-6
    print(f"gas beta={beta}: PhiL={1+g['L']:.6f} PhiT={g['T']:.6f} total={g['feyn']:.6f}")
g = gas(0.01)
u = -9/(4*0.01**2)                                # Phi -> units of pi n^2/c^2
parts = dict(L=u*g['L'], T=u*g['T'], spin=u*(g['T']-g['conv']), convection=u*g['conv'],
             Gaunt=u*g['gaunt'], retardation=u*(g['T']-g['gaunt']))
for k, v in zip(parts, (0.25, 1.25, 0.5, 0.75, 1.5, -0.25)):
    assert abs(parts[k]-v) < 5e-4                 # next order is beta^2 = 1e-4
print("gas, beta=0.01, energy density in pi n^2/c^2:")
print("  " + " ".join(f"{k}={v:.4f}" for k, v in parts.items()))

# ---- radial tools
X = np.linspace(np.log(1e-10), np.log(100.0), 4000)
H = X[1]-X[0]
grid = lambda Z: np.exp(X)/Z
integ = lambda f, r: H*np.sum(f*r)
cum = lambda f, r: CubicSpline(X, f*r).antiderivative()(X)
def slater(f, g, l, r):
    return integ(f*cum(g*r**l, r)/r**(l+1), r) + integ(g*cum(f*r**l, r)/r**(l+1), r)
def potential(D, r):
    t = cum(D/r, r)
    return cum(D, r)/r + t[-1] - t
def hydro(Z, c, r):
    g = np.sqrt(1-(Z/c)**2)
    f = np.sqrt(Z/Gam(2*g+1))*(2*Z*r)**g*np.exp(-Z*r)
    return np.sqrt(1+g)*f, -np.sqrt(1-g)*f
def closed(Z, c):
    g = np.sqrt(1-(Z/c)**2)
    ratio = Gam(4*g+1)/Gam(2*g+1)**2
    B = float(mp.betainc(2*g+2, 2*g-1, 0, 0.5))
    return g, ratio, B, Z/g*(1-ratio/2**(4*g)), 8/3*Z**3/c**2*ratio*B
def analyse(r, P, Q, c):
    D = P*P+Q*Q
    n = 2*D/(4*pi*r*r)
    e = -CX*n**(4/3)*4*pi*r*r
    beta = (3*pi**2*n)**(1/3)/c
    fL, fT = phi(beta)
    M = slater(P*Q, P*Q, 1, r)
    return dict(xL=-slater(D, D, 0, r), M=M, xT=8/3*M, lda=integ(e, r), eL=integ(e*fL, r),
                rT=integ(e*fT, r), n2=integ(n*n*4*pi*r*r, r), beta=integ(e*beta, r)/integ(e, r))

# ---- explicit four-component spinors from Clebsch-Gordan coupling
def angular(ct, ph):
    st, z = np.sqrt(1-ct*ct), 0*ct
    Y00, Y10 = z+1/np.sqrt(4*pi), np.sqrt(3/(4*pi))*ct
    Y11 = -np.sqrt(3/(8*pi))*st*np.exp(1j*ph)
    Y1m = -np.conj(Y11)
    U = np.array([[Y00, z, z, z], [z, Y00, z, z]], complex)
    L = 1j*np.array([[z, z, -Y10/np.sqrt(3), np.sqrt(2/3)*Y11],
                     [z, z, -np.sqrt(2/3)*Y1m, Y10/np.sqrt(3)]], complex)
    return U, L
def psi(x, Z):
    r = np.linalg.norm(x)
    U, L = angular(x[2]/r, np.arctan2(x[1], x[0]))
    P, Q = hydro(Z, C, r)
    return (P*U+Q*L)/r
current = lambda p: np.einsum('as,ist,bt->abi', p.conj(), alph, p)
Z = 90
eps = C*C*(closed(Z, C)[0]-1)
for x in np.array([[0.3, -0.5, 0.4], [-1.1, 0.2, -0.9]])/Z:
    h, p, r0 = 1e-4/Z, psi(x, Z), np.linalg.norm(x)
    dp = [(psi(x+h*e, Z)-psi(x-h*e, Z))/(2*h) for e in np.eye(3)]
    Hp = sum(-1j*C*dp[i]@alph[i].T for i in range(3)) - 2*C*C*p*np.array([0, 0, 1, 1]) - Z/r0*p
    assert abs(Hp-eps*p).max() < 1e-6*abs(eps*p).max()
    j = current(p)
    div = sum((current(psi(x+h*e, Z))-current(psi(x-h*e, Z)))[:, :, i]/(2*h)
              for i, e in enumerate(np.eye(3)))
    assert abs(div).max() < 1e-6*abs(j).max()/r0
    assert abs(j[0, 0]+j[1, 1]).max() < 1e-12*abs(j).max()
    P, Q = hydro(Z, C, r0)
    jf = 2*P*Q/(4*pi*r0**2)*np.cross(x/r0, np.moveaxis(sig, 0, 2))
    assert abs(j-jf).max() < 1e-12*abs(j).max()

# exchange energies by multipole projection of all pair densities and currents
ct, wc = np.polynomial.legendre.leggauss(8)
CT, PH = (a.ravel() for a in np.meshgrid(ct, 2*pi*np.arange(12)/12, indexing='ij'))
WA = np.repeat(wc, 12)*2*pi/12
U, L = angular(CT, PH)
aU, aL = np.einsum('asn,bsn->abn', U.conj(), U), np.einsum('asn,bsn->abn', L.conj(), L)
aJ = np.einsum('asn,ist,btn->abin', U.conj(), alph, L) + np.einsum('asn,ist,btn->abin', L.conj(), alph, U)
r = grid(Z)
P, Q = hydro(Z, C, r)
projL = projT = 0.0
for l in range(4):
    Rpp, Rpq, Rqq = slater(P*P, P*P, l, r), slater(P*P, Q*Q, l, r), slater(Q*Q, Q*Q, l, r)
    Rj = slater(P*Q, P*Q, l, r)
    for m in range(-l, l+1):
        Y = np.sqrt((2*l+1)/(4*pi)*factorial(l-abs(m))/factorial(l+abs(m)))*lpmv(abs(m), l, CT)*np.exp(1j*m*PH)
        cu, cl, cj = aU@(WA*Y.conj()), aL@(WA*Y.conj()), aJ@(WA*Y.conj())
        f = 0.5*4*pi/(2*l+1)
        projL -= f*(abs(cu)**2*Rpp + 2*(cu*cl.conj()).real*Rpq + abs(cl)**2*Rqq).sum()
        projT += f*(abs(cj)**2).sum()*Rj
assert abs(projL/-closed(Z, C)[3]-1) < 1e-8 and abs(projT/closed(Z, C)[4]-1) < 1e-8

# ---- leading coefficients from Z=1; tolerances cover the next order alpha^2
r = grid(1)
P, Q = hydro(1, C, r)
P0 = 2*r*np.exp(-r)
R, N = analyse(r, P, Q, C), analyse(r, P0, 0*r, C)
lda0 = -CX*4*pi*(2/pi)**(4/3)*27/256
assert abs(N['lda']-lda0) < 1e-10 and abs(N['xL']+5/8) < 1e-9
num = dict(dL_exact=(R['xL']-N['xL'])*C*C, T_exact=R['xT']*C*C, dL_LDA=(R['lda']-N['lda'])*C*C,
           L_RLDA_explicit=R['eL']*C*C, T_RLDA=R['rT']*C*C)
ana = [-0.75*(1-np.log(2)), 0.25, 4/3*np.log(4/3)*lda0, 0.125, 0.625]
print(f"hydrogenic nonrel.: exact {N['xL']:.5f} Z Ha, LDA {N['lda']:.5f} Z Ha")
print("coefficients in Z^3 alpha^2 Ha (quadrature at Z=1 | formula):")
for (k, v), a in zip(num.items(), ana):
    assert abs(v-a) < 3e-4
    print(f"  {k}: {v:.5f} | {a:.5f}")
print(f"  formula: dL_RLDA={ana[2]+ana[3]:.5f}, share of exact {(ana[2]+ana[3])/ana[0]:.3f}, LDA share {ana[2]/ana[0]:.3f}")
te, tr = ana[0]+ana[1], ana[2]+ana[3]+ana[4]
print(f"  formula: total exact={te:.5f} RLDA={tr:.5f} ratio={tr/te:.1f}")
Pfw = P + (2/r-1)*P0/(8*C*C)
lapD = (4-4/r)*P0**2                              # 4 pi r^2 Laplacian of one-electron density
assert abs(integ(Pfw**2, r)-1) < 10/C**4
assert abs((P*P+Q*Q-Pfw**2)*C*C-lapD/8).max() < 2e-3
fw = (slater(Pfw**2, Pfw**2, 0, r)+R['xL'])*C*C
assert abs(fw-pi/4*N['n2']) < 1e-3
g_exact = -integ(-potential(P0**2, r)*2*lapD, r)/8
g_lda = -integ(-(3/pi*2*P0**2/(4*pi*r*r))**(1/3)*2*lapD, r)/8
assert abs(g_exact+pi/4*N['n2']) < 1e-8 and abs(g_lda-2/9*lda0) < 1e-8
print(f"  F0[FW]-F0[Dirac]={fw:.5f}, (pi/4)int n^2={pi/4*N['n2']:.5f}")
print(f"  -(1/8)int vx lap n: exact vx {g_exact:.5f}, LDA vx {g_lda:.5f}, share {g_lda/g_exact:.3f}")

# ---- self-consistent 1s^2 with v = -Z/r + vH/2, Laguerre basis
def scf(Z, c=None, nb=25):
    r = grid(Z)
    g = np.sqrt(1-(Z/c)**2) if c else 1.0
    x = 2*Z*r
    env = x**g*np.exp(-x/2)
    La = np.array([eval_genlaguerre(k, 2*g, x) for k in range(nb)])
    dL = np.array([-eval_genlaguerre(k-1, 2*g+1, x) if k else 0*x for k in range(nb)])
    B, dB = env*La, 2*Z*env*((g/x-0.5)*La+dL)
    nrm = np.sqrt(H*(B*B*r).sum(1))[:, None]
    B, dB = B/nrm, dB/nrm
    AB, w = dB-B/r, H*r
    S, A, T = (B*w)@B.T, (B*w)@AB.T, 0.5*(AB*w)@AB.T
    v = 0*r
    for it in range(200):
        V = (B*w*(v-Z/r))@B.T
        if c:
            e, vec = eigh(np.block([[V, c*A.T], [c*A, V-2*c*c*S]]), np.block([[S, 0*S], [0*S, S]]))
            i = int(np.argmax(e > -c*c))
            cp, cq = vec[:nb, i], vec[nb:, i]
            kin = 2*c*cq@A@cp
        else:
            e, vec = eigh(T+V, S)
            i, cp, cq = 0, vec[:, 0], np.zeros(nb)
            kin = 2*cp@T@cp
        P, Q = cp@B, cq@B
        dv = potential(P*P+Q*Q, r)-v
        if abs(r*dv).max() < 1e-9:
            break
        v = v+0.7*dv
    assert it < 199
    out = analyse(r, P, Q, c or C)
    vne = -Z*integ((P*P+Q*Q)/r, r)
    assert abs(2*kin+2*vne-out['xL']) < 1e-6*abs(vne)      # virial theorem
    if c:   # finite basis cannot hold the non-integer powers of r exactly
        r1 = (v-Z/r-e[i])*P - c*(cq@dB+Q/r)
        r2 = c*(cp@AB) + (v-Z/r-2*c*c-e[i])*Q
        assert np.sqrt(integ(r1*r1+r2*r2, r)) < 1e-3*abs(e[i])
    out.update(eps=e[i], E=2*e[i]+out['xL'])
    return out

Zs = (2, 10, 30, 60, 90)
data = {'hydrogenic': {}, 'self-consistent': {}}
for Z in Zs:
    r = grid(Z)
    R = analyse(r, *hydro(Z, C, r), C)
    cf = closed(Z, C)
    assert abs(R['xL']/-cf[3]-1) < 1e-8 and abs(R['xT']/cf[4]-1) < 1e-8
    data['hydrogenic'][Z] = (R, analyse(r, 2*Z**1.5*r*np.exp(-Z*r), 0*r, C))
    data['self-consistent'][Z] = (scf(Z, C), scf(Z))
for name, d in data.items():
    print(f"{name}, transverse (Ha): exact, RLDA, ratio, (pi/2c^2)int n^2")
    for Z, (R, N) in d.items():
        q = R['rT']/R['xT']
        con = pi/2*R['n2']/C**2
        if Z == 2:
            assert abs(q-2.5) < 2e-3 and abs(con/R['xT']-1) < 1e-3
        else:
            assert 1.8 < q < 2.5
        print(f"  Z={Z}: {R['xT']:.6g} {R['rT']:.6g} {q:.4f} {con:.6g}")
    print(f"{name}, dL (Ha): exact, LDA, RLDA explicit, RLDA, RLDA/exact")
    for Z, (R, N) in d.items():
        de, dl = R['xL']-N['xL'], R['lda']-N['lda']
        assert R['eL'] > 0 and de < 0 and abs(dl-de) < abs(dl+R['eL']-de)
        print(f"  Z={Z}: {de:.6g} {dl:.6g} {R['eL']:.6g} {dl+R['eL']:.6g} {(dl+R['eL'])/de:.4f}")

g, ratio, B, F0, ET = closed(90, C)
print(f"Th88+ hydrogenic: Z alpha={90/C:.6f} gamma={g:.6f} Gamma ratio={ratio:.6f} B={B:.6f}")
print(f"  F0={F0:.5f} Ha, xT={ET:.5f} Ha, Z^3 alpha^2={90**3/C**2:.4f} Ha")
R, N = data['self-consistent'][90]
print(f"Th88+ SCF Dirac: eps={R['eps']:.4f} Ha, E={R['E']:.4f} Ha, M1={R['M']:.5f} Ha")
print(f"  Dirac density: xL={R['xL']:.4f} LDA={R['lda']:.4f} RLDA-L={R['lda']+R['eL']:.4f} Ha")
print(f"  nonrel.: E={N['E']:.4f} x={N['xL']:.4f} LDA={N['lda']:.4f} Ha")
print(f"  exchange-weighted mean beta={R['beta']:.3f}")
te = R['xL']-N['xL']+R['xT']
tr = R['lda']-N['lda']+R['eL']+R['rT']
assert tr-te > R['xT']
print(f"  transverse: exact {R['xT']*EV:.1f} eV, RLDA {R['rT']*EV:.1f} eV; spurious L {R['eL']*EV:.1f} eV")
print(f"  total correction: exact {te:.4f} Ha = {te*EV:.1f} eV, RLDA {tr:.4f} Ha = {tr*EV:.1f} eV")
print(f"  RLDA error {tr-te:.4f} Ha = {(tr-te)*EV:.1f} eV; nonrel. LDA error {N['lda']-N['xL']:.4f} Ha")
print("ALL CHECKS PASSED")
```

Output:

```
c = 137.035999 a.u., hartree = 27.211386 eV
series: PhiL-1 = -1/9 b^2 + 13/180 b^4; PhiT = -5/9 b^2 + 59/180 b^4
gas beta=0.1: PhiL=0.998896 PhiT=-0.005523 total=0.993373
gas beta=1.0: PhiL=0.931478 PhiT=-0.357356 total=0.574122
gas beta=3.0: PhiL=0.837690 PhiT=-0.926656 total=-0.088966
gas, beta=0.01, energy density in pi n^2/c^2:
  L=0.2500 T=1.2499 spin=0.5000 convection=0.7500 Gaunt=1.4999 retardation=-0.2500
hydrogenic nonrel.: exact -0.62500 Z Ha, LDA -0.53607 Z Ha
coefficients in Z^3 alpha^2 Ha (quadrature at Z=1 | formula):
  dL_exact: -0.23015 | -0.23014
  T_exact: 0.25000 | 0.25000
  dL_LDA: -0.20563 | -0.20563
  L_RLDA_explicit: 0.12500 | 0.12500
  T_RLDA: 0.62499 | 0.62500
  formula: dL_RLDA=-0.08063, share of exact 0.350, LDA share 0.893
  formula: total exact=0.01986 RLDA=0.54437 ratio=27.4
  F0[FW]-F0[Dirac]=0.12502, (pi/4)int n^2=0.12500
  -(1/8)int vx lap n: exact vx -0.12500, LDA vx -0.11913, share 0.953
hydrogenic, transverse (Ha): exact, RLDA, ratio, (pi/2c^2)int n^2
  Z=2: 0.000106509 0.000266235 2.4996 0.000106534
  Z=10: 0.0133339 0.0332167 2.4911 0.0134118
  Z=30: 0.364693 0.885141 2.4271 0.384817
  Z=60: 3.06003 6.96944 2.2776 3.87146
  Z=90: 11.4033 24.855 2.1796 21.6211
hydrogenic, dL (Ha): exact, LDA, RLDA explicit, RLDA, RLDA/exact
  Z=2: -9.80552e-05 -8.76112e-05 5.32451e-05 -3.43662e-05 0.3505
  Z=10: -0.0122967 -0.0109891 0.00663703 -0.00435208 0.3539
  Z=30: -0.341297 -0.305513 0.175569 -0.129944 0.3807
  Z=60: -3.02182 -2.72264 1.35193 -1.37071 0.4536
  Z=90: -12.5611 -11.494 4.66047 -6.8335 0.5440
self-consistent, transverse (Ha): exact, RLDA, ratio, (pi/2c^2)int n^2
  Z=2: 6.37774e-05 0.000159428 2.4998 6.37895e-05
  Z=10: 0.0121099 0.0301752 2.4918 0.0121777
  Z=30: 0.353252 0.857948 2.4287 0.372463
  Z=60: 3.01112 6.86446 2.2797 3.80298
  Z=90: 11.2772 24.598 2.1812 21.3083
self-consistent, dL (Ha): exact, LDA, RLDA explicit, RLDA, RLDA/exact
  Z=2: -6.30958e-05 -5.7769e-05 3.18848e-05 -2.58843e-05 0.4102
  Z=10: -0.0113089 -0.0101442 0.0060296 -0.00411456 0.3638
  Z=30: -0.331863 -0.297428 0.170199 -0.127229 0.3834
  Z=60: -2.97782 -2.68466 1.33188 -1.35278 0.4543
  Z=90: -12.4253 -11.3747 4.61367 -6.76102 0.5441
Th88+ hydrogenic: Z alpha=0.656762 gamma=0.754098 Gamma ratio=3.426240 B=0.032150
  F0=68.81106 Ha, xT=11.40325 Ha, Z^3 alpha^2=38.8202 Ha
Th88+ SCF Dirac: eps=-4549.2149 Ha, E=-9166.8830 Ha, M1=4.22894 Ha
  Dirac density: xL=-68.4533 LDA=-59.4344 RLDA-L=-54.8207 Ha
  nonrel.: E=-8043.8610 x=-56.0280 LDA=-48.0597 Ha
  exchange-weighted mean beta=1.166
  transverse: exact 306.9 eV, RLDA 669.3 eV; spurious L 125.5 eV
  total correction: exact -1.1481 Ha = -31.2 eV, RLDA 17.8370 Ha = 485.4 eV
  RLDA error 18.9851 Ha = 516.6 eV; nonrel. LDA error 7.9682 Ha
ALL CHECKS PASSED
```
